# Pidgeon-Brown Landau levels: why negative-index components must be deleted: verification in Python

```python
"""Landau levels of the axial eight-band Kane model (field along z).

Result under test: the levels are the eigenvalues of small matrices labelled by
n = -2, -1, 0, 1, ... after deletion of all components whose oscillator index is
negative.  Keeping those components leaves the true levels in place and adds
false ones at n = -2, -1, 0.  The reference is a position-grid diagonalization
of the Cartesian Hamiltonian, which uses no ladder operators.

Symbols: EG gap, DELTA spin-orbit splitting, EP Kane energy (all eV);
G1, G2, G3, KAPPA reduced valence parameters; GBAR = (G2+G3)/2;
mu = Bohr magneton times field (eV); p = sqrt(EP*mu); q = kz * magnetic length.
Energies are in eV inside the program, with the valence edge at zero.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

EG, DELTA, EP = 0.24, 0.80, 23.0
G1, G2, G3, KAPPA = 3.0, 0.2, 0.8, -0.7
GBAR = 0.5 * (G2 + G3)
FIELD = 5.0
MU_B = sc.hbar / (2 * sc.m_e)          # eV per tesla


def root(value):
    """Principal square root, also for negative arguments."""
    return np.sqrt(complex(value))


def pidgeon_brown(n, field):
    """Explicit kz = 0 matrices in the angular-momentum basis, nothing deleted."""
    mu = MU_B * field
    p = np.sqrt(EP * mu)
    # set a: S up, HH +3/2, LH -1/2, SO -1/2
    a = np.zeros((4, 4), complex)
    w = 2 * n + 3
    a[0, 1] = -p * root(n)
    a[0, 2] = p * root(n + 1) / np.sqrt(3)
    a[0, 3] = -p * root(n + 1) * np.sqrt(2 / 3)
    a[1, 2] = 2 * np.sqrt(3) * GBAR * mu * root(n) * root(n + 1)
    a[1, 3] = -2 * np.sqrt(6) * GBAR * mu * root(n) * root(n + 1)
    a[2, 3] = np.sqrt(2) * mu * (G2 * w - KAPPA - 1)
    a = a + a.T + np.diag([
        EG + mu * (2 * n + 2),
        -mu * ((G1 + G2) * (2 * n - 1) + 3 * KAPPA),
        -mu * ((G1 - G2) * w - KAPPA),
        -DELTA - mu * (G1 * w - 2 * KAPPA - 1)])
    # set b: S down, HH -3/2, LH +1/2, SO +1/2
    b = np.zeros((4, 4), complex)
    v = 2 * n + 1
    b[0, 1] = p * root(n + 2)
    b[0, 2] = -p * root(n + 1) / np.sqrt(3)
    b[0, 3] = -p * root(n + 1) * np.sqrt(2 / 3)
    b[1, 2] = 2 * np.sqrt(3) * GBAR * mu * root(n + 1) * root(n + 2)
    b[1, 3] = 2 * np.sqrt(6) * GBAR * mu * root(n + 1) * root(n + 2)
    b[2, 3] = -np.sqrt(2) * mu * (G2 * v + KAPPA + 1)
    b = b + b.T + np.diag([
        EG + mu * (2 * n + 2),
        -mu * ((G1 + G2) * (2 * n + 5) - 3 * KAPPA),
        -mu * ((G1 - G2) * v + KAPPA),
        -DELTA - mu * (G1 * v + 2 * KAPPA + 1)])
    return {"a": (np.array([n, n - 1, n + 1, n + 1]), a),
            "b": (np.array([n + 1, n + 2, n, n]), b)}


def orbital_matrix(n, field, q):
    """Formal 8x8 matrix for any kz; basis (S, +1, 0, -1) up, then down."""
    mu = MU_B * field
    p = np.sqrt(EP * mu)
    upper = np.zeros((8, 8), complex)
    diagonal = np.zeros(8)
    index = np.zeros(8, int)
    for start, spin, m in ((0, 1, n), (4, -1, n + 1)):
        s, plus, zero, minus = range(start, start + 4)
        index[start:start + 4] = [m, m - 1, m, m + 1]
        upper[s, plus] = -p * root(m)
        upper[s, zero] = p * q
        upper[s, minus] = p * root(m + 1)
        upper[plus, zero] = 6 * G3 * mu * q * root(m)
        upper[zero, minus] = -6 * G3 * mu * q * root(m + 1)
        upper[plus, minus] = 6 * GBAR * mu * root(m) * root(m + 1)
        diagonal[s] = EG + mu * (2 * m + 1 + q**2 + spin)
        for pos, lz, j in ((plus, 1, m - 1), (minus, -1, m + 1)):
            diagonal[pos] = (-mu * ((G1 + G2) * (2 * j + 1) + (G1 - 2 * G2) * q**2)
                             + mu * (spin - (3 * KAPPA + 1) * lz)
                             + DELTA / 3 * (lz * spin - 1))
        diagonal[zero] = (-mu * ((G1 - 2 * G2) * (2 * m + 1) + (G1 + 4 * G2) * q**2)
                          + mu * spin - DELTA / 3)
    upper[2, 5] = upper[3, 6] = np.sqrt(2) * DELTA / 3
    return index, upper + upper.T + np.diag(diagonal)


def split(index, matrix):
    """Levels of the kept block and of the negative-index block."""
    good = index >= 0
    true = np.linalg.eigvalsh(matrix[np.ix_(good, good)].real) if good.any() else np.array([])
    bad = ~good
    false = np.linalg.eigvals(matrix[np.ix_(bad, bad)]) if bad.any() else np.array([])
    return true, false


def set_distance(first, second):
    d = np.abs(np.asarray(first)[:, None] - np.asarray(second)[None, :])
    return max(d.min(axis=0).max(), d.min(axis=1).max())


# ---------- position grid, Landau gauge, lengths in magnetic lengths ----------
POINTS, STEP = 61, 0.3
X = STEP * (np.arange(POINTS) - POINTS // 2)
J = np.subtract.outer(np.arange(POINTS), np.arange(POINTS))
SAFE = np.where(J == 0, 1, J)
SIGN = np.where(J % 2 == 0, 1.0, -1.0)
KX = np.where(J == 0, 0, -1j * SIGN / (STEP * SAFE))
KX2 = np.where(J == 0, np.pi**2 / (3 * STEP**2), 2 * SIGN / (STEP * SAFE)**2)
KY, KY2, ONE = np.diag(X), np.diag(X**2), np.eye(POINTS)
NUMBER = 0.5 * (KX2 + KY2) - 0.5 * ONE


def grid_levels(field, q, g_difference, g_mixed):
    """Cartesian Hamiltonian; equal last two arguments = axial model."""
    mu = MU_B * field
    p = np.sqrt(EP * mu)
    orb = np.zeros((4, POINTS, 4, POINTS), complex)
    plane, diff = KX2 + KY2, KX2 - KY2
    orb[0, :, 0, :] = EG * ONE + mu * (plane + q**2 * ONE)
    for j, k in enumerate((KX, KY, q * ONE), start=1):
        orb[0, :, j, :] = p * k
        orb[j, :, 0, :] = p * k
    for j, sign in ((1, 1), (2, -1)):
        orb[j, :, j, :] = -mu * ((G1 + G2) * plane + sign * 3 * g_difference * diff
                                 + (G1 - 2 * G2) * q**2 * ONE)
    orb[3, :, 3, :] = -mu * ((G1 - 2 * G2) * plane + (G1 + 4 * G2) * q**2 * ONE)
    mixed = {(1, 2): -3 * mu * g_mixed * (KX @ KY + KY @ KX),
             (1, 3): -6 * mu * G3 * q * KX, (2, 3): -6 * mu * G3 * q * KY}
    for (i, j), op in mixed.items():
        orb[i, :, j, :] = op
        orb[j, :, i, :] = op
    sigma = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.diag([1, -1])]
    ang = np.zeros((3, 4, 4), complex)
    for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
        ang[i, j + 1, k + 1], ang[i, k + 1, j + 1] = -1j, 1j
    valence = np.diag([0, 1, 1, 1])
    local = DELTA / 3 * (sum(np.kron(s, l) for s, l in zip(sigma, ang))
                         - np.kron(np.eye(2), valence))
    local = local + mu * (np.kron(sigma[2], np.eye(4))
                          - (3 * KAPPA + 1) * np.kron(np.eye(2), ang[2]))
    ham = np.kron(np.eye(2), orb.reshape(4 * POINTS, 4 * POINTS)) + np.kron(local, ONE)
    assert np.allclose(ham, ham.conj().T)
    energy, vec = np.linalg.eigh(ham)
    vec = vec.reshape(8, POINTS, -1)
    mean_index = np.sum(vec.conj() * (NUMBER @ vec), axis=(0, 1)).real
    return energy[mean_index < 15]     # drops states held by the grid's edges


def window(levels):
    """Cuts placed in wide spacings of the valence and conduction ladders."""
    val = np.sort(levels[levels < EG / 2])[::-1]
    con = np.sort(levels[levels > EG / 2])
    i = 7 + np.argmax(val[7:12] - val[8:13])
    j = 4 + np.argmax(con[5:8] - con[4:7])
    return 0.5 * (val[i] + val[i + 1]), 0.5 * (con[j] + con[j + 1])


def compare(levels, grid):
    low, high = window(levels)
    mine = np.sort(levels[(levels > low) & (levels < high)])
    theirs = np.sort(grid[(grid > low) & (grid < high)])
    assert len(mine) == len(theirs), (len(mine), len(theirs))
    error = np.max(np.abs(mine - theirs))
    assert error < 1e-7, error
    return len(mine), error, low, high


# no function on the line has a negative oscillator index
lowest_index = np.linalg.eigvalsh(NUMBER)[0]
assert abs(lowest_index) < 1e-8

# deleted matrices against the grid, kz = 0 and kz != 0
true_all = np.concatenate([split(*block)[0] for n in range(-2, 31)
                           for block in pidgeon_brown(n, FIELD).values()])
grid0 = grid_levels(FIELD, 0.0, GBAR, GBAR)
count0, error0, low0, high0 = compare(true_all, grid0)
Q_TEST = 0.7
true_q = np.concatenate([split(*orbital_matrix(n, FIELD, Q_TEST))[0] for n in range(-2, 31)])
count_q, error_q, _, _ = compare(true_q, grid_levels(FIELD, Q_TEST, GBAR, GBAR))

# the formal matrix falls apart into a true and a false block
sizes, false_counts = [], []
for n in range(-2, 5):
    index, full = orbital_matrix(n, FIELD, Q_TEST)
    good = index >= 0
    assert np.all(full[np.ix_(good, ~good)] == 0)
    true, false = split(index, full)
    assert set_distance(np.linalg.eigvals(full), np.concatenate([true, false])) < 1e-7
    hermitian = np.triu(full) + np.triu(full, 1).conj().T
    retained = np.linalg.eigvalsh(hermitian)
    assert max(np.min(np.abs(retained - e)) for e in true) < 1e-10
    sizes.append(len(true))
    false_counts.append(len(false))
    sets = pidgeon_brown(n, FIELD)
    explicit = np.concatenate([np.linalg.eigvals(m) for _, m in sets.values()])
    assert set_distance(explicit, np.linalg.eigvals(orbital_matrix(n, FIELD, 0.0)[1])) < 1e-7
assert sizes == [1, 4, 7, 8, 8, 8, 8]

# false levels inside the gap, where the grid has none
top_valence = true_all[true_all < EG / 2].max()
low_conduction = true_all[true_all > EG / 2].min()
false_all = np.concatenate([split(*block)[1] for n in (-2, -1, 0)
                            for block in pidgeon_brown(n, FIELD).values()])
in_gap = [e.real for e in false_all if abs(e.imag) < 1e-8
          and top_valence + 1e-6 < e.real < low_conduction - 1e-6]
grid_in_gap = np.sum((grid0 > top_valence + 1e-6) & (grid0 < low_conduction - 1e-6))
assert grid_in_gap == 0 and len(in_gap) > 0

mu = MU_B * FIELD
false_zero = split(*pidgeon_brown(0, FIELD)["a"])[1][0].real
true_minus2 = split(*pidgeon_brown(-2, FIELD)["b"])[0][0]
assert abs(false_zero - mu * (G1 + G2 - 3 * KAPPA)) < 1e-12
assert abs(false_zero + true_minus2) < 1e-12
assert np.min(np.abs(grid0 - true_minus2)) < 1e-7
assert np.min(np.abs(grid0 - false_zero)) > 1e-4


def discriminant(field):
    m = MU_B * field
    heavy = m * (3 * (G1 + G2) - 3 * KAPPA)
    return ((EG - heavy) / 2)**2 - EP * m


merge_field = brentq(discriminant, 1.0, 30.0)
for factor, is_complex in ((0.98, False), (1.02, True)):
    pair = split(*pidgeon_brown(-1, factor * merge_field)["a"])[1]
    assert (np.max(np.abs(pair.imag)) > 1e-4) == is_complex
heavy = mu * (3 * (G1 + G2) - 3 * KAPPA)
pair_formula = (EG + heavy) / 2 + np.array([-1, 1]) * root(discriminant(FIELD))
assert set_distance(pair_formula, split(*pidgeon_brown(-1, FIELD)["a"])[1]) < 1e-9
index_a, matrix_a = pidgeon_brown(-1, FIELD)["a"]
hermitian_a = np.triu(matrix_a) + np.triu(matrix_a, 1).conj().T
bad_a = index_a < 0
pair_hermitian = np.linalg.eigvalsh(hermitian_a[np.ix_(bad_a, bad_a)])


# low-field limit: band-edge mass and g-factor from perturbation theory
def conduction(n, name, field):
    return split(*pidgeon_brown(n, field)[name])[0][-1]


inverse_mass = 1 + EP / 3 * (2 / EG + 1 / (EG + DELTA))
g_edge = 2 - 2 * EP / 3 * DELTA / (EG * (EG + DELTA))
weak = 0.01
cyclotron_weak = conduction(1, "a", weak) - conduction(0, "a", weak)
spin_weak = conduction(0, "a", weak) - conduction(-1, "b", weak)
assert abs(cyclotron_weak / (2 * MU_B * weak * inverse_mass) - 1) < 5e-3
assert abs(spin_weak / (MU_B * weak * g_edge) - 1) < 5e-3

# ---------- sizes of neglected effects ----------
cubic = grid_levels(FIELD, 0.0, G2, G3)


def edges(levels):
    return (np.sort(levels[levels < EG / 2])[::-1][:4], np.sort(levels[levels > EG / 2])[:4])


warp_v, warp_c = (np.max(np.abs(u - v)) for u, v in zip(edges(cubic), edges(grid0)))
length_nm = np.sqrt(sc.hbar / (sc.e * FIELD)) * 1e9
DRESSELHAUS = 0.8                       # eV nm^3, rough size for InSb
asymmetry = DRESSELHAUS / length_nm**3
MOB_E, MOB_H = 1e5, 1e4                 # cm^2/(V s), rough sizes
hole_mass = 1 / (G1 - 2 * G2)
broad_e = sc.hbar * inverse_mass / (sc.m_e * MOB_E * 1e-4)
broad_h = sc.hbar / (hole_mass * sc.m_e * MOB_H * 1e-4)
best_top, best_q = max((e, q) for q in np.linspace(0, 3, 61) for n in range(-2, 9)
                       for e in [max(v for v in split(*orbital_matrix(n, FIELD, q))[0]
                                     if v < EG / 2)])
second = conduction(-1, "b", FIELD)
q_fermi = brentq(lambda q: split(*orbital_matrix(0, FIELD, q))[0][-2] - second, 0.0, 2.0)
density = q_fermi / (2 * np.pi**2 * (length_nm * 1e-7)**3)


def show(values):
    out = []
    for e in sorted(np.atleast_1d(values), key=lambda z: (np.real(z), np.imag(z))):
        text = f"{1e3 * np.real(e):.3f}"
        if abs(np.imag(e)) > 1e-8:
            text += f"{1e3 * np.imag(e):+.3f}i"
        out.append(text)
    return ", ".join(out)


print(f"gap, spin-orbit, Kane energy: {EG}, {DELTA}, {EP} eV")
print(f"reduced gamma1, gamma2, gamma3, kappa: {G1}, {G2}, {G3}, {KAPPA}")
print(f"field: {FIELD} T; magnetic length: {length_nm:.3f} nm")
print(f"mu = mu_B B: {1e3 * mu:.4f} meV; p: {1e3 * np.sqrt(EP * mu):.3f} meV")
print(f"band-edge mass: {1 / inverse_mass:.5f} m0; g-factor: {g_edge:.2f}")
print(f"weak-field test at {weak} T: mass {2 * MU_B * weak / cyclotron_weak:.5f} m0, "
      f"g {spin_weak / (MU_B * weak):.2f}")
print("block sizes for n = -2..4:", sizes)
print("false levels for n = -2..4:", false_counts)
print(f"grid: {POINTS} points, step {STEP} magnetic lengths")
print(f"window at kz=0: {1e3 * low0:.3f} to {1e3 * high0:.3f} meV, {count0} levels")
print(f"largest grid difference, kz=0: {1e3 * error0:.1e} meV")
print(f"largest grid difference, q={Q_TEST}: {1e3 * error_q:.1e} meV, {count_q} levels")
for n in (-2, -1, 0, 1):
    for name, block in pidgeon_brown(n, FIELD).items():
        true, false = split(*block)
        if len(true):
            print(f"true  n={n} set {name} (meV): {show(true)}")
        if len(false):
            print(f"FALSE n={n} set {name} (meV): {show(false)}")
print(f"highest true valence level, kz=0: {1e3 * top_valence:.3f} meV")
print(f"lowest true conduction level: {1e3 * low_conduction:.3f} meV")
print(f"true gap at kz=0: {1e3 * (low_conduction - top_valence):.3f} meV")
print(f"gap if n=0 false level is kept: {1e3 * (low_conduction - false_zero):.3f} meV")
print(f"real false levels in gap: {len(in_gap)}; grid levels in gap: {grid_in_gap}")
print(f"slope of n=0 false level: {1e3 * false_zero / FIELD:.4f} meV/T")
print(f"n=-1 set a false pair merges at: {merge_field:.3f} T")
print(f"same pair, matrix filled as Hermitian (meV): {show(pair_hermitian)}")
print(f"first cyclotron energy, set a: "
      f"{1e3 * (conduction(1, 'a', FIELD) - conduction(0, 'a', FIELD)):.3f} meV")
print(f"lowest spin splitting: {1e3 * (second - low_conduction):.3f} meV")
print(f"warping shift, top 4 valence levels: {1e3 * warp_v:.4f} meV")
print(f"warping shift, lowest 4 conduction levels: {1e3 * warp_c:.6f} meV")
print(f"rough Dresselhaus coefficient: {DRESSELHAUS} eV nm^3")
print(f"inversion-asymmetry coupling scale (not a level shift): {1e3 * asymmetry:.2f} meV")
print(f"rough mobilities, electron and hole: {MOB_E:.0e}, {MOB_H:.0e} cm2/Vs")
print(f"heavy-hole mass along z: {hole_mass:.3f} m0")
print(f"hbar over transport time (rough lower estimate of broadening), electron and hole: {1e3 * broad_e:.2f}, {1e3 * broad_h:.2f} meV")
for temperature in (4.2, 77.0):
    print(f"thermal energy at {temperature} K: "
          f"{1e3 * sc.k * temperature / sc.e:.3f} meV")
print(f"valence maximum over kz: {1e3 * best_top:.3f} meV at q = {best_q:.2f}")
print(f"density where second conduction level fills: {density:.2e} cm^-3")
print("PASS")
```

Output:

```
gap, spin-orbit, Kane energy: 0.24, 0.8, 23.0 eV
reduced gamma1, gamma2, gamma3, kappa: 3.0, 0.2, 0.8, -0.7
field: 5.0 T; magnetic length: 11.474 nm
mu = mu_B B: 0.2894 meV; p: 81.588 meV
band-edge mass: 0.01384 m0; g-factor: -47.15
weak-field test at 0.01 T: mass 0.01385 m0, g -47.13
block sizes for n = -2..4: [1, 4, 7, 8, 8, 8, 8]
false levels for n = -2..4: [7, 4, 1, 0, 0, 0, 0]
grid: 61 points, step 0.3 magnetic lengths
window at kz=0: -5.401 to 331.718 meV, 15 levels
largest grid difference, kz=0: 3.9e-13 meV
largest grid difference, q=0.7: 4.4e-13 meV, 16 levels
FALSE n=-2 set a (meV): -795.058, 0.755, 120.161-48.911i, 120.161+48.911i
true  n=-2 set b (meV): -1.534
FALSE n=-2 set b (meV): -792.994, 12.666, 225.103
true  n=-1 set a (meV): -800.984, -1.013
FALSE n=-1 set a (meV): 36.020, 207.366
true  n=-1 set b (meV): -28.205, 264.819
FALSE n=-1 set b (meV): -799.016, 1.013
true  n=0 set a (meV): -806.969, -11.249, 253.443
FALSE n=0 set a (meV): 1.534
true  n=0 set b (meV): -805.098, -56.307, -0.755, 296.140
true  n=1 set a (meV): -813.011, -40.451, -1.886, 287.476
true  n=1 set b (meV): -811.239, -80.125, -2.154, 322.867
highest true valence level, kz=0: -0.755 meV
lowest true conduction level: 253.443 meV
true gap at kz=0: 254.198 meV
gap if n=0 false level is kept: 251.909 meV
real false levels in gap: 7; grid levels in gap: 0
slope of n=0 false level: 0.3068 meV/T
n=-1 set a false pair merges at: 10.202 T
same pair, matrix filled as Hermitian (meV): -22.019, 265.405
first cyclotron energy, set a: 34.033 meV
lowest spin splitting: 11.377 meV
warping shift, top 4 valence levels: 0.0751 meV
warping shift, lowest 4 conduction levels: 0.000401 meV
rough Dresselhaus coefficient: 0.8 eV nm^3
inversion-asymmetry coupling scale (not a level shift): 0.53 meV
rough mobilities, electron and hole: 1e+05, 1e+04 cm2/Vs
heavy-hole mass along z: 0.385 m0
hbar over transport time (rough lower estimate of broadening), electron and hole: 0.84, 0.30 meV
thermal energy at 4.2 K: 0.362 meV
thermal energy at 77.0 K: 6.635 meV
valence maximum over kz: -0.755 meV at q = 0.00
density where second conduction level fills: 2.65e+16 cm^-3
PASS
```
